# Burgess-Seaton photoionisation of s levels, with a lithium 2s test: test program

```python
# Burgess-Seaton formula for photoionisation of an s level into the p continuum:
#   D = zeta^(-1/2) G(nu,eps) cos(pi*(mu_p - mu_s + chi(nu,eps)))
# D: radial dipole integral, length form, continuum normalised per hartree (a.u.)
# nu = n - mu_s: effective quantum number; mu_p: p phase shift / pi
# zeta = 1 + d(mu_s)/d(nu); G, chi: amplitude and phase from Coulomb functions
# Test case: lithium 2s, valence electron in the frozen Hartree-Fock core of Li+.
import numpy as np
import mpmath as mp
from numpy.polynomial import legendre as leg
from scipy.linalg import eigh
from scipy.special import jv, yv, gamma
from scipy.interpolate import CubicSpline
from scipy import constants as const
from pyscf import gto

NPT = 13                                   # Lobatto points per finite element
leg_c = [0] * (NPT - 1) + [1]
xl = np.concatenate([[-1], np.sort(leg.legroots(leg.legder(leg_c)).real), [1]])
pl = leg.legval(xl, leg_c)
wl = 2 / (NPT * (NPT - 1) * pl**2)
dx = xl[:, None] - xl[None, :] + np.eye(NPT)
deriv = pl[:, None] / pl[None, :] / dx
np.fill_diagonal(deriv, 0)
deriv[0, 0], deriv[-1, -1] = -NPT * (NPT - 1) / 4, NPT * (NPT - 1) / 4


class LithiumCore:
    """Radial finite elements and the self-consistent 1s^2 core of Li+."""

    def __init__(self, bounds):
        size = (len(bounds) - 1) * (NPT - 1) + 1
        r, w, stiff = np.zeros(size), np.zeros(size), np.zeros((size, size))
        for e in range(len(bounds) - 1):
            half = (bounds[e + 1] - bounds[e]) / 2
            s = slice(e * (NPT - 1), e * (NPT - 1) + NPT)
            r[s] = bounds[e] + half * (xl + 1)
            w[s] += half * wl
            stiff[s, s] += deriv.T @ (wl[:, None] * deriv) / half
        self.R, self.r, self.w = r[-1], r[1:-1], w[1:-1]
        self.stiff, self.edge = stiff[1:-1, 1:-1], stiff[1:-1, -1]
        p = self.r * np.exp(-2.7 * self.r)
        p /= np.sqrt(np.sum(self.w * p**2))
        u0 = self.repulsion(0)
        for _ in range(40):
            self.J = u0 @ (self.w * p**2)
            h = self.stiff / 2 + np.diag(self.w * (-3 / self.r + self.J))
            p = self.levels(h)[1][:, 0]
        self.p1s = p

    def repulsion(self, k):                # kernel r<^k / r>^(k+1)
        r = self.r
        a = self.stiff + np.diag(self.w * k * (k + 1) / r**2)
        return ((2 * k + 1) * np.linalg.inv(a) / np.outer(r, r)
                + np.outer(r**k, r**k) / self.R**(2 * k + 1))

    def levels(self, h):
        s = 1 / np.sqrt(self.w)
        val, vec = eigh(h * np.outer(s, s))
        return val, s[:, None] * vec

    def fock(self, l):
        r, q = self.r, self.w * self.p1s
        v = l * (l + 1) / (2 * r**2) - 3 / r + 2 * self.J
        exchange = np.outer(q, q) * self.repulsion(l) / (2 * l + 1)
        return self.stiff / 2 + np.diag(self.w * v) - exchange

    def solution(self, h, energy):         # regular solution with value 1 at R
        return np.linalg.solve(h - energy * np.diag(self.w), -self.edge / 2)


def decaying(nu, r):                       # -W_{nu,1/2}(2r/nu)/Gamma(nu)
    val = [float(mp.re(mp.whitw(nu, 0.5, 2 * float(x) / nu))) for x in r]
    return -np.array(val) / gamma(nu)


def coulomb_pair(eps, r):                  # p waves f ~ sin, g ~ cos, per hartree
    if eps == 0:
        x = np.sqrt(8 * r)
        return np.sqrt(2 * r) * jv(3, x), -np.sqrt(2 * r) * yv(3, x)
    k = float(np.sqrt(2 * eps))
    eta = -1 / k
    sigma = float(mp.im(mp.loggamma(mp.mpc(2, eta))))
    front = np.exp(1j * (sigma - np.pi / 2) + np.pi * eta / 2)
    h = front * np.array([complex(mp.whitw(-1j * eta, 1.5, -2j * k * float(x)))
                          for x in r])
    norm = np.sqrt(2 / (np.pi * k))
    return norm * h.imag, norm * h.real


def mesh(rmax, n):                         # Gauss points in sqrt(r)
    x, w = leg.leggauss(n)
    t = np.sqrt(rmax) * (x + 1) / 2
    return t**2, w * np.sqrt(rmax) * t


def amplitude_phase(nu, tail, pair, r, w):
    a = np.sum(w * r * tail * pair[0]) / nu**1.5
    b = np.sum(w * r * tail * pair[1]) / nu**1.5
    chi = (np.arctan2(-b, a) / np.pi - nu + 1) % 2 - 1
    return np.hypot(a, b), chi, a


# --- lithium levels on the finite-element grid
inner_bounds = [0, 0.5, 1, 2, 3.5, 5, 8, 12]
atom = LithiumCore(inner_bounds + list(range(18, 73, 6)))
r, w = atom.r, atom.w
fock_p = atom.fock(1)
es, ps = atom.levels(atom.fock(0))
ep, pp = atom.levels(fock_p)
e2s, nu = es[1], float(1 / np.sqrt(-2 * es[1]))
mu_s = 2 - nu
near = (r > 8.1) & (r < 11.9)
tail_near = decaying(nu, r[near]) / nu**1.5
p2s = ps[:, 1] * np.sign(ps[near, 1][0] * tail_near[0])

# --- same levels from Gaussian functions
shells = [[0, [0.01 * 2.5**k, 1.0]] for k in range(15)]
shells += [[1, [0.01 * 2.5**k, 1.0]] for k in range(9)]
mol = gto.M(atom='Li 0 0 0', charge=1, spin=0, basis={'Li': shells}, verbose=0)
hcore = mol.intor('int1e_kin') + mol.intor('int1e_nuc')
overlap, eri = mol.intor('int1e_ovlp'), mol.intor('int2e')
fgauss = hcore
for _ in range(30):
    eg, cg = eigh(fgauss, overlap)
    dm = 2 * np.outer(cg[:, 0], cg[:, 0])
    fgauss = (hcore + np.einsum('pqrs,rs->pq', eri, dm)
              - np.einsum('prqs,rs->pq', eri, dm) / 2)
assert abs(eg[1] - e2s) < 2e-4 and abs(eg[2] - ep[0]) < 2e-4

# --- zeta: slope of the defect against the tail of the orbital
small = LithiumCore(inner_bounds)
fock_small = small.fock(0)
sel = (small.r > 8.1) & (small.r < 11.9)


def defect_s(v):
    u = small.solution(fock_small, -1 / (2 * v**2))[sel]
    x = small.r[sel]
    reg = np.array([float(2 * y * mp.exp(-y / v) * mp.hyp1f1(1 - v, 2, 2 * y / v))
                    for y in map(float, x)])
    basis = np.array([reg, decaying(v, x)]).T
    a, b = np.linalg.lstsq(basis, u, rcond=None)[0]
    cot = -(a / b + np.cos(np.pi * v)) / np.sin(np.pi * v)
    return np.arctan2(1, cot) / np.pi


assert abs(defect_s(nu) - mu_s) < 1e-5
zeta = 1 + (defect_s(nu + 0.01) - defect_s(nu - 0.01)) / 0.02
zeta_tail = 1 / np.mean(p2s[near] / tail_near)**2
assert abs(zeta - zeta_tail) < 2e-4

# --- Coulomb table at threshold, with hydrogen as a check
rq, wq = mesh(100.0, 100)
pair0 = coulomb_pair(0, rq)
nu_tab = np.arange(1, 3.01, 0.25)
table = np.array([amplitude_phase(float(v), decaying(float(v), rq), pair0, rq, wq)
                  for v in nu_tab])
assert abs(table[0, 2] + 16 * np.exp(-2)) < 1e-5
assert abs(table[4, 2] - 256 * np.sqrt(2) * np.exp(-4)) < 1e-5
assert np.max(np.abs(table[:, 1])) < 0.25

# --- formula against direct integration, both in the length form
# (exchange is non-local, so the velocity form of the same Hartree-Fock model
# differs: its lithium cross sections are about 10% lower)
unit = 4 * np.pi**2 * const.fine_structure / 3
unit *= const.physical_constants['Bohr radius'][0]**2 / 1e-22      # megabarn
tail = decaying(nu, rq)
match = (r > 12.1) & (r < 17.9)
rows = []
for eps in (0.0, 0.05, 0.1, 0.2, 0.4):
    pair = pair0 if eps == 0 else coulomb_pair(eps, rq)
    G, chi, _ = amplitude_phase(nu, tail, pair, rq, wq)
    u = atom.solution(fock_p, eps)
    fg = np.array(coulomb_pair(eps, r[match])).T
    a, b = np.linalg.lstsq(fg, u[match], rcond=None)[0]
    u = u * np.sign(a) / np.hypot(a, b)
    mu_p = np.arctan(b / a) / np.pi
    d_direct = np.sum(w * r * p2s * u)
    cosine = np.cos(np.pi * (mu_p - mu_s + chi))
    d_formula = G * cosine / np.sqrt(zeta)
    omega = eps - e2s
    rows.append([eps, mu_p, G, chi, cosine, d_formula, d_direct,
                 unit * omega * d_formula**2, unit * omega * d_direct**2])
    if eps == 0:
        u_threshold = u
    if eps == 0.2:                         # hydrogen 1s above threshold
        a_h = amplitude_phase(1.0, decaying(1.0, rq), pair, rq, wq)[2]
        om, eta = eps + 0.5, 1 / np.sqrt(2 * eps)
        closed = (128 / om * (0.5 / om)**4 * np.exp(-4 * eta * np.arctan(1 / eta))
                  / (1 - np.exp(-2 * np.pi * eta)))
        assert abs(a_h**2 / closed - 1) < 1e-5
rows = np.array(rows)
assert np.max(np.abs(rows[:, 5] - rows[:, 6])) < 0.05 * abs(rows[0, 6])
assert abs(rows[0, 7] / rows[0, 8] - 1) < 0.1

# --- the table in nu, interpolated to lithium
G_int = float(CubicSpline(nu_tab, table[:, 0])(nu))
chi_int = float(CubicSpline(nu_tab, table[:, 1])(nu))
assert abs(G_int / rows[0, 2] - 1) < 0.01 and abs(chi_int - rows[0, 3]) < 0.005

# --- p defect: bound levels extrapolated to threshold
mu_bound = np.arange(2, 5) - 1 / np.sqrt(-2 * ep[:3])
mu_limit = np.polyfit(ep[:3], mu_bound, 2)[-1]
assert abs(mu_limit - rows[0, 1]) < 1e-3

# --- energy normalisation: box states divided by their level spacing
d_box = (w * r * p2s) @ pp
ok = (ep > 0.02) & (ep < 1.0)
density = CubicSpline(ep[ok], (d_box**2 / np.gradient(ep))[ok])
d2_box = float(density(0.2))
assert abs(d2_box / rows[3, 6]**2 - 1) < 0.01

# --- the error at threshold arises inside r = 5 bohr
w_in = np.where(r < 4.999, w, 0.0)
w_in[np.argmin(abs(r - 5))] = (5 - 3.5) / 2 * wl[-1]
true_in = np.sum(w_in * r * p2s * u_threshold)
ri, wi = mesh(5.0, 40)
fi, gi = coulomb_pair(0, ri)
wave = fi * np.cos(np.pi * rows[0, 1]) + gi * np.sin(np.pi * rows[0, 1])
cont_in = np.sum(wi * ri * decaying(nu, ri) * wave) / np.sqrt(nu**3 * zeta)
error = rows[0, 6] - rows[0, 5]
assert abs(true_in - cont_in - error) < 2e-4

print("Lithium, frozen-core Hartree-Fock; atomic units unless stated")
print(f"2s energy, finite elements (hartree)  {e2s:.6f}")
print(f"2s energy, Gaussian basis (hartree)   {eg[1]:.6f}")
print(f"2p energy, finite elements (hartree)  {ep[0]:.6f}")
print(f"2p energy, Gaussian basis (hartree)   {eg[2]:.6f}")
print(f"effective quantum number nu of 2s     {nu:.5f}")
print(f"quantum defect mu_s of 2s             {mu_s:.5f}")
print(f"zeta from slope of defect             {zeta:.5f}")
print(f"zeta from tail of orbital             {zeta_tail:.5f}")
print("p defects of 2p, 3p, 4p              ", np.round(mu_bound, 5))
print(f"p defect extrapolated to threshold    {mu_limit:.5f}")
print(f"p phase shift / pi at threshold       {rows[0, 1]:.5f}")
print("Coulomb table at threshold: nu, G (a.u.), chi")
for v, row in zip(nu_tab, table):
    print(f"  {v:.2f}  {row[0]:8.4f}  {row[1]:8.4f}")
print(f"table interpolated to 2s: G {G_int:.4f}, chi {chi_int:.4f}")
print("Lithium 2s: eps (hartree), mu_p, G (a.u.), chi, cosine")
for q in rows:
    print(f"  {q[0]:.2f} {q[1]:8.5f} {q[2]:8.4f} {q[3]:8.4f} {q[4]:8.4f}")
print("eps, D formula, D direct (a.u.), sigma formula, direct (Mb)")
for q in rows:
    print(f"  {q[0]:.2f} {q[5]:8.4f} {q[6]:8.4f} {q[7]:8.4f} {q[8]:8.4f}")
print(f"D direct - D formula at threshold     {error:.5f}")
print(f"inside 5 bohr: true integral          {true_in:.5f}")
print(f"inside 5 bohr: continued integral     {cont_in:.5f}")
print(f"D^2 at 0.2 hartree, direct            {rows[3, 6]**2:.5f}")
print(f"D^2 at 0.2 hartree, box level density {d2_box:.5f}")
print(f"hydrogen 1s threshold sigma (Mb)      {unit * 0.5 * table[0, 2]**2:.4f}")
print("OK")
```

Running it gives:

```
Lithium, frozen-core Hartree-Fock; atomic units unless stated
2s energy, finite elements (hartree)  -0.196304
2s energy, Gaussian basis (hartree)   -0.196301
2p energy, finite elements (hartree)  -0.128637
2p energy, Gaussian basis (hartree)   -0.128634
effective quantum number nu of 2s     1.59595
quantum defect mu_s of 2s             0.40405
zeta from slope of defect             0.98586
zeta from tail of orbital             0.98586
p defects of 2p, 3p, 4p               [0.02847 0.0323  0.03353]
p defect extrapolated to threshold    0.03503
p phase shift / pi at threshold       0.03504
Coulomb table at threshold: nu, G (a.u.), chi
  1.00    2.1777    0.0339
  1.25    3.0825    0.0046
  1.50    4.1375   -0.0147
  1.75    5.3465   -0.0297
  2.00    6.6891   -0.0420
  2.25    8.1534   -0.0519
  2.50    9.7466   -0.0598
  2.75   11.4736   -0.0664
  3.00   13.3253   -0.0723
table interpolated to 2s: G 4.5842, chi -0.0208
Lithium 2s: eps (hartree), mu_p, G (a.u.), chi, cosine
  0.00  0.03504   4.5842  -0.0208   0.3392
  0.05  0.03726   3.1778   0.0216   0.4673
  0.10  0.03932   2.3668   0.0540   0.5603
  0.20  0.04301   1.4946   0.1018   0.6862
  0.40  0.04897   0.7868   0.1632   0.8237
eps, D formula, D direct (a.u.), sigma formula, direct (Mb)
  0.00   1.5663   1.5625   1.2950   1.2888
  0.05   1.4957   1.4918   1.4817   1.4741
  0.10   1.3355   1.3315   1.4211   1.4127
  0.20   1.0329   1.0288   1.1370   1.1280
  0.40   0.6527   0.6484   0.6832   0.6742
D direct - D formula at threshold     -0.00373
inside 5 bohr: true integral          -3.21122
inside 5 bohr: continued integral     -3.20749
D^2 at 0.2 hartree, direct            1.05846
D^2 at 0.2 hartree, box level density 1.05850
hydrogen 1s threshold sigma (Mb)      6.3043
OK
```
